# Polarization and Cutoff in a Narrow Conducting Slit: test program

```python
"""Modes of a slit between two perfectly conducting walls, separation w.
Result under test (k = 2 pi / wavelength in the filling, propagation along z):
  E parallel to the slit (y): kz^2 = k^2 - (m pi/w)^2, m = 1, 2, ...
      so the lowest mode is evanescent when w < wavelength/2;
  E across the slit (x): m = 0 is allowed too, kz = k at every width.
A wave number ky along the slit replaces k^2 by k^2 - ky^2.
Also sized: metal walls of finite permittivity, the exit face of a film,
oblique light and finite slot length. Time factor exp(-i omega t)."""
import numpy as np
import mpmath as mp
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import hankel1


def maxwell_operator(ky, kz, cells=150):
    """curl curl on a staggered grid, w = 1; only tangential E = 0 is imposed.
    Unknowns: Ex at cell centres, then Ey and Ez at interior nodes."""
    n, m = cells, cells - 1
    slope = cells * (np.eye(n, m) - np.eye(n, m, -1))
    node, centre = np.eye(m), np.eye(n)
    curl = np.block([
        [np.zeros((m, n)), -1j * kz * node, 1j * ky * node],
        [1j * kz * centre, np.zeros((n, m)), -slope],
        [-1j * ky * centre, slope, np.zeros((n, m))]])
    return curl.conj().T @ curl


def driven_slit(parallel, entrance, k, far_factor, length=5):
    """Helmholtz field in a slit (w = 1) driven by a given entrance profile.
    parallel: field zero at walls; otherwise normal derivative zero."""
    cells = len(entrance)
    steps = length * cells
    dx = np.full(cells, -2.0)
    dx[[0, -1]] = -3.0 if parallel else -1.0
    dz = np.full(steps, -2.0 + 0j)
    dz[-1] += far_factor
    lap_x = diags([np.ones(cells - 1), dx, np.ones(cells - 1)], [-1, 0, 1])
    lap_z = diags([np.ones(steps - 1), dz, np.ones(steps - 1)], [-1, 0, 1])
    matrix = (kron(lap_z, identity(cells)) + kron(identity(steps), lap_x)
              + (k / cells) ** 2 * identity(steps * cells))
    rhs = np.zeros(steps * cells, complex)
    rhs[:cells] = -entrance
    return spsolve(matrix.tocsc(), rhs).reshape(steps, cells)


def decaying_root(kz_squared):
    root = np.sqrt(complex(kz_squared))
    return -root if root.imag < 0 else root


def ideal_kz(width, k, m):
    return decaying_root(k**2 - (m * np.pi / width) ** 2)


def metal_mode(width, eps, k, across, seed=None):
    """kz of the lowest even mode of an air gap in metal, from matching."""
    big = (k * width / 2) ** 2 * (1 - eps)
    factor = 1 / eps if across else 1.0
    if seed is None:
        r = np.sqrt(complex(big))
        seed = np.sqrt(r / eps) if across else np.pi / 2 * r / (1 + r)
    seed = complex(seed)

    def mismatch(u):
        return u * mp.sin(u) - factor * mp.sqrt(big - u * u) * mp.cos(u)
    u = complex(mp.findroot(mismatch, (seed, seed * 1.001)))
    return decaying_root(k**2 - (2 * u / width) ** 2)


def metal_mode_grid(width, eps, k, across, h=0.5, cladding=150.0):
    """Least damped even mode from a finite-volume eigenproblem."""
    gap = round(width / 2 / h)
    n = gap + round(cladding / h)
    permittivity = np.ones(n, complex)
    permittivity[gap:] = eps
    weight = permittivity if across else np.ones(n, complex)
    face = 2 / (weight[:-1] + weight[1:]) / h**2
    diagonal = np.zeros(n, complex)
    diagonal[:-1] -= face
    diagonal[1:] -= face
    diagonal[-1] -= 2 / weight[-1] / h**2
    matrix = np.diag(face, 1) + np.diag(face, -1) + np.diag(diagonal)
    matrix = weight[:, None] * matrix + np.diag(k**2 * permittivity)
    modes = [decaying_root(v) for v in np.linalg.eigvals(matrix)]
    return min(modes, key=lambda z: z.imag)


# Inputs of the example (lengths in nm); metal index is a rough typical value
wavelength, thickness = 193.0, 70.0
widths = [50.0, 80.0, 120.0]
metal_index = 0.8 + 1.7j
oblique_s, slot_length = 0.3, 1000.0
k = 2 * np.pi / wavelength
eps_metal = metal_index**2

# Vector Maxwell spectrum without variation along the slit
cells = 150
operator = maxwell_operator(0.0, 2.0, cells)
values, vectors = np.linalg.eigh(operator)
first = np.flatnonzero(values > 1e-3)[0]
lowest = vectors[:, first]
assert abs(values[first] - 4.0) < 1e-6
assert np.sum(abs(lowest[cells:]) ** 2) < 1e-10
assert np.ptp(abs(lowest[:cells])) < 1e-6
ey = slice(cells, 2 * cells - 1)
parallel_lowest = np.linalg.eigvalsh(operator[ey, ey])[0]
assert abs(parallel_lowest / (4 + np.pi**2) - 1) < 1e-4
at_cutoff = np.linalg.eigvalsh(maxwell_operator(0.0, 0.0, cells)[ey, ey])[0]
cutoff_ratio = np.sqrt(at_cutoff) / (2 * np.pi)
assert abs(cutoff_ratio - 0.5) < 1e-4

# Same with a wave number along the slit
values = np.linalg.eigvalsh(maxwell_operator(1.5, 2.0, cells))
values = values[values > 1e-3][:3]
expected = 1.5**2 + 2.0**2 + np.array([0, np.pi**2, np.pi**2])
assert np.allclose(values, expected, rtol=1e-4)

# Driven fields in the narrowest slit, lengths in units of its width
width = widths[0]
k_unit = k * width
kappa_unit = ideal_kz(width, k, 1).imag * width
nx = 40
field = driven_slit(True, np.ones(nx), k_unit, 0.0).mean(axis=1)
driven_decay = np.log(abs(field[60 - 1] / field[100 - 1]))
assert abs(driven_decay / kappa_unit - 1) < 3e-3
profile = 2 * (np.arange(nx) + 0.5) / nx
field = driven_slit(False, profile, k_unit, np.exp(1j * k_unit / nx))
assert np.max(abs(abs(field[4 * nx - 1]) - 1)) < 2e-3
advance = np.angle(field[4 * nx - 1].mean() / field[3 * nx - 1].mean())
assert abs(advance - k_unit) < 3e-3

# Exit face: admittance of free space seen by the lowest parallel mode


def spectrum_squared(q):
    return 2 * (np.pi * np.sinc((q - np.pi) / (2 * np.pi)) / (np.pi + q)) ** 2


radiating = quad(lambda q: spectrum_squared(q) * np.sqrt(k_unit**2 - q**2),
                 0, k_unit)[0] / np.pi
stored = quad(lambda q: spectrum_squared(q) * np.sqrt(q**2 - k_unit**2),
              k_unit, 300, limit=1000)[0] / np.pi
admittance = radiating + 1j * stored


def real_space_integrand(u):
    even = (1 - u) * np.cos(np.pi * u)
    odd = np.sin(np.pi * u) / np.pi
    kernel = k_unit**2 * (even + odd) - np.pi**2 * (even - odd)
    return kernel * hankel1(0, k_unit * u)


admittance_check = (quad(lambda u: real_space_integrand(u).real, 0, 1)[0]
                    + 1j * quad(lambda u: real_space_integrand(u).imag, 0, 1)[0])
assert abs(admittance - admittance_check) < 1e-3 * abs(admittance)

depth = thickness / width
loaded_ratio = 1 / (np.cosh(kappa_unit * depth)
                    - 1j * admittance / kappa_unit * np.sinh(kappa_unit * depth))
back = solve_ivp(lambda z, y: [y[1], kappa_unit**2 * y[0]], (depth, 0),
                 np.array([1.0 + 0j, 1j * admittance]), rtol=1e-10, atol=1e-12)
entry, entry_slope = back.y[:, -1]
assert abs(1 / entry / loaded_ratio - 1) < 1e-6
# growing plus decaying waves carry the power that leaves the exit
assert abs((np.conj(entry) * entry_slope).imag - admittance.real) < 1e-5

# Metal walls: matching equations against grid eigenvalues
metal = {}
for w in widths:
    for across in (False, True):
        grid = metal_mode_grid(w, eps_metal, k, across)
        seed = w / 2 * np.sqrt(k**2 - grid**2)
        metal[w, across] = metal_mode(w, eps_metal, k, across, seed)
        assert abs(metal[w, across] - grid) < 3e-3 * k
# the perfect conductor is recovered for very large |permittivity|
limit_parallel = metal_mode(width, -1e6, k, False)
limit_across = metal_mode(width, -1e6, k, True)
assert abs(limit_parallel / ideal_kz(width, k, 1) - 1) < 5e-3
assert abs(limit_across**2 / k**2 - 1) < 5e-3
metal_crossing = brentq(
    lambda w: (metal_mode(w, eps_metal, k, False) ** 2).real, 40, 96)
assert metal_crossing < wavelength / 2
assert metal[width, False].imag > metal[width, True].imag

print(f"wavelength in air: {wavelength:.0f} nm")
print(f"film thickness: {thickness:.0f} nm")
print(f"rough metal index: {metal_index:.1f}")
print(f"metal permittivity: {eps_metal:.2f}")
print(f"free wave number k: {1000 * k:.2f} 1/um")
print(f"cutoff width/wavelength, Maxwell grid: {cutoff_ratio:.5f}")
print(f"ideal cutoff width: {wavelength / 2:.1f} nm")
for w in widths:
    print(f"--- slit width {w:.0f} nm; kz in 1/um")
    cases = [("ideal, E parallel", ideal_kz(w, k, 1)),
             ("ideal, E across", ideal_kz(w, k, 0)),
             ("metal, E parallel", metal[w, False]),
             ("metal, E across", metal[w, True])]
    for label, kz in cases:
        power = np.exp(-2 * kz.imag * thickness)
        print(f"{label}: kz = {1000 * kz:.2f}, exp(-2 Im kz t) = {power:.3g}")
print("--- effects outside the ideal model")
print(f"field depth in metal: {1 / (k * metal_index.imag):.1f} nm")
print(f"metal width at Re kz^2 = 0: {metal_crossing:.1f} nm")
print(f"driven decay times width, 50 nm: {driven_decay:.4f}")
print(f"formula kappa times width, 50 nm: {kappa_unit:.4f}")
print(f"exit admittance times width, 50 nm: {admittance:.3f}")
print(f"ideal one-mode |E(t)/E(0)|^2 with exit, 50 nm: {abs(loaded_ratio)**2:.3g}")
oblique_cutoff = wavelength / (2 * np.sqrt(1 - oblique_s**2))
print(f"ky/k for oblique light: {oblique_s:.1f}")
print(f"ideal cutoff width, oblique: {oblique_cutoff:.1f} nm")
slot_kz = np.sqrt(k**2 - (np.pi / slot_length) ** 2)
print(f"finite slot length: {slot_length:.0f} nm")
print(f"kz/k across, finite slot: {slot_kz / k:.4f}")
print("tests ok")
```

Running it gives:

```
wavelength in air: 193 nm
film thickness: 70 nm
rough metal index: 0.8+1.7j
metal permittivity: -2.25+2.72j
free wave number k: 32.56 1/um
cutoff width/wavelength, Maxwell grid: 0.49999
ideal cutoff width: 96.5 nm
--- slit width 50 nm; kz in 1/um
ideal, E parallel: kz = 0.00+53.74j, exp(-2 Im kz t) = 0.00054
ideal, E across: kz = 32.56+0.00j, exp(-2 Im kz t) = 1
metal, E parallel: kz = 9.81+22.47j, exp(-2 Im kz t) = 0.0431
metal, E across: kz = 42.10+7.02j, exp(-2 Im kz t) = 0.374
--- slit width 80 nm; kz in 1/um
ideal, E parallel: kz = 0.00+21.96j, exp(-2 Im kz t) = 0.0462
ideal, E across: kz = 32.56+0.00j, exp(-2 Im kz t) = 1
metal, E parallel: kz = 16.55+4.99j, exp(-2 Im kz t) = 0.497
metal, E across: kz = 39.02+5.27j, exp(-2 Im kz t) = 0.478
--- slit width 120 nm; kz in 1/um
ideal, E parallel: kz = 19.35+0.00j, exp(-2 Im kz t) = 1
ideal, E across: kz = 32.56+0.00j, exp(-2 Im kz t) = 1
metal, E parallel: kz = 24.90+1.27j, exp(-2 Im kz t) = 0.837
metal, E across: kz = 37.17+4.42j, exp(-2 Im kz t) = 0.539
--- effects outside the ideal model
field depth in metal: 18.1 nm
metal width at Re kz^2 = 0: 65.6 nm
driven decay times width, 50 nm: 2.6856
formula kappa times width, 50 nm: 2.6870
exit admittance times width, 50 nm: 0.521+1.797j
ideal one-mode |E(t)/E(0)|^2 with exit, 50 nm: 0.000766
ky/k for oblique light: 0.3
ideal cutoff width, oblique: 101.2 nm
finite slot length: 1000 nm
kz/k across, finite slot: 0.9953
tests ok
```
